# Debugging a numerical check: Bulk charge in a high-k film and the flat-band intercept error

```python
# RESULT UNDER TEST
# A film of thickness t, permittivity eps, uniform charge density rho and
# sheet charge Qf at the silicon interface has the flat-band voltage
#     V_FB = V0 - Qf*t/eps - rho*t**2/(2*eps).
# A least-squares straight line through V_FB(t) has the intercept
#     V0 + rho*K/(2*eps),  K = m**2 - mu2 + m*mu3/mu2,
# where m, mu2, mu3 are the mean and central moments of the thicknesses.
# Internal units: nm, V, elementary charge e. Layers are listed from the gate.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

EPS0 = const.epsilon_0 / const.e * 1e-9          # e/(V nm)
KB = const.k / const.e                           # V/K

# Chosen round parameters
eps_rel, eps_rel_ox = 20.0, 3.9
eps, eps_ox = eps_rel * EPS0, eps_rel_ox * EPS0
rho_cm3, sheet_cm2 = 2e18, 5e11
rho, sheet = rho_cm3 * 1e-21, sheet_cm2 * 1e-14
thick = np.array([4.0, 6.0, 8.0, 10.0, 12.0])
gate_wf, affinity, gap = 4.60, 4.05, 1.12        # eV
doping, nv300, temp = 1e17, 3e19, 300.0          # cm^-3, cm^-3, K
noise = 0.005                                   # V


def silicon_wf(temperature, acceptors):
    """Work function of p-type silicon in eV, fixed band edges."""
    nv = nv300 * (temperature / 300.0) ** 1.5
    return affinity + gap - KB * temperature * np.log(nv / acceptors)


v0 = gate_wf - silicon_wf(temp, doping)


def flat_band_shift(layers, sheet_charge, cells=40):
    """Gate potential that makes the silicon field vanish (finite volumes).

    layers: (thickness, permittivity, charge density), gate side first.
    """
    width = np.concatenate([np.full(cells, d / cells) for d, _, _ in layers])
    perm = np.concatenate([np.full(cells, p) for _, p, _ in layers])
    dens = np.concatenate([np.full(cells, r) for _, _, r in layers])
    g = perm / width
    half = 0.5 * dens * width
    matrix = (np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1)
              - np.diag(g[1:-1], -1))
    charge = half[:-1] + half[1:]

    def silicon_displacement(gate_potential):
        source = charge.copy()
        source[0] += g[0] * gate_potential
        psi = np.linalg.solve(matrix, source)
        return g[-1] * psi[-1] + half[-1] + sheet_charge

    return brentq(silicon_displacement, -20.0, 20.0, xtol=1e-14)


def vfb_formula(t, density=rho, sheet_charge=sheet):
    return v0 - sheet_charge * t / eps - density * t ** 2 / (2 * eps)


def moments(t):
    m = t.mean()
    return m, ((t - m) ** 2).mean(), ((t - m) ** 3).mean(), ((t - m) ** 4).mean()


def k_factor(t):
    m, mu2, mu3, _ = moments(t)
    return m ** 2 - mu2 + m * mu3 / mu2


def line(t, v):
    slope, intercept = np.polyfit(t, v, 1)
    return slope, intercept


# Electrostatics: Poisson solution against the quadratic law, both signs
for density in (rho, -1.7 * rho):
    for charge in (sheet, -2.0 * sheet):
        for t in thick:
            numeric = v0 + flat_band_shift([(t, eps, density)], charge)
            assert abs(numeric - vfb_formula(t, density, charge)) < 1e-9
vfb = np.array([v0 + flat_band_shift([(t, eps, rho)], sheet) for t in thick])

# Fixed total charge per area gives a straight line with the true intercept
fixed_total = np.array([v0 + flat_band_shift([(t, eps, 0.016 / t)], sheet)
                        for t in thick])
assert abs(line(thick, fixed_total)[1] - v0) < 1e-9
assert np.max(np.abs(np.diff(fixed_total, 2))) < 1e-9

# Intercept and slope of numerical fits, also for uneven thicknesses
rng = np.random.default_rng(7)
uneven = [np.array([2.0, 3.0, 5.0, 11.0]), np.array([3.0, 9.0, 10.0, 12.0])]
uneven += [rng.uniform(1.0, 15.0, 6) for _ in range(5)]
for t in [thick] + uneven:
    data = np.array([v0 + flat_band_shift([(d, eps, rho)], sheet) for d in t])
    slope, intercept = line(t, data)
    m, mu2, mu3, _ = moments(t)
    assert abs(intercept - v0 - rho * k_factor(t) / (2 * eps)) < 1e-9
    assert abs(-slope * eps - sheet - rho * (m + mu3 / (2 * mu2))) < 1e-9
    i, j = np.triu_indices(len(t), 1)
    pair_mean = np.average(t[i] * t[j], weights=(t[i] - t[j]) ** 2)
    assert abs(-line(t, t ** 2)[1] - pair_mean) < 1e-8 and pair_mean > 0

# Equally spaced points, including the two-point case
for n in range(2, 10):
    t = np.linspace(3.0, 11.0, n)
    mu2_equal = 4.0 ** 2 * (n + 1) / (3 * (n - 1))
    assert abs(-line(t, t ** 2)[1] - (7.0 ** 2 - mu2_equal)) < 1e-8
two = np.array([3.0, 11.0])
assert abs(-line(two, two ** 2)[1] - 3.0 * 11.0) < 1e-8

# Continuous range: minimize the squared error symbolically
x, a, b, lo, hi = sp.symbols("x a b lo hi", positive=True)
eqs = [sp.integrate(sp.expand((x ** 2 - a - b * x) * w), (x, lo, hi))
       for w in (1, x)]
best = sp.solve(eqs, [a, b], dict=True)[0]
assert sp.simplify(best[a] + (lo ** 2 + 4 * lo * hi + hi ** 2) / 6) == 0

# Worked fit and its residuals
slope, intercept = line(thick, vfb)
bias = intercept - v0
residual = vfb - (intercept + slope * thick)
m, mu2, mu3, mu4 = moments(thick)
curv = rho / (2 * eps)
assert np.allclose(residual, -curv * ((thick - m) ** 2 - mu2), atol=1e-9)
r_squared = 1 - np.sum(residual ** 2) / np.sum((vfb - vfb.mean()) ** 2)
assert abs(np.polyfit(thick, vfb, 2)[-1] - v0) < 1e-9

# Noise: random trials against the variance formulas
n_pts, kfac = len(thick), k_factor(thick)
sd_line = noise * np.sqrt((1 + m ** 2 / mu2) / n_pts)
spread = n_pts * (mu4 - mu2 ** 2)
sd_quad = np.sqrt(sd_line ** 2 + noise ** 2 * kfac ** 2 / spread)
errors = rng.normal(0.0, noise, (n_pts, 40000))
trial_line = np.polyfit(thick, vfb[:, None] + errors, 1)[-1] - v0
trial_quad = np.polyfit(thick, vfb[:, None] + errors, 2)[-1] - v0
# Sampling error of each standard deviation is about 0.4 percent
assert abs(trial_line.std() / sd_line - 1) < 0.02
assert abs(trial_quad.std() / sd_quad - 1) < 0.02
assert abs(trial_line.mean() - bias) < 5 * sd_line / 200
assert abs(trial_quad.mean()) < 5 * sd_quad / 200
rms_line = np.hypot(bias, sd_line)
rho_cross = 2 * eps * noise / np.sqrt(spread)
for factor in (0.7, 1.0, 1.4):
    clean = vfb_formula(thick, factor * rho_cross)
    mse = [np.mean((np.polyfit(thick, clean[:, None] + errors, p)[-1] - v0) ** 2)
           for p in (1, 2)]
    if factor == 1.0:
        assert abs(mse[0] / mse[1] - 1) < 0.04   # sampling error near 1 percent
    else:
        assert (mse[0] > mse[1]) == (factor > 1)

# Other thickness ranges, five equally spaced films each
range_bias = {}
for ends in ((7.0, 9.0), (2.0, 4.0), (10.0, 20.0)):
    t = np.linspace(*ends, 5)
    data = np.array([v0 + flat_band_shift([(d, eps, rho)], sheet) for d in t])
    range_bias[ends] = line(t, data)[1] - v0
assert range_bias[(7.0, 9.0)] > bias
bias_cont = curv * (thick[0] ** 2 + 4 * thick[0] * thick[-1]
                    + thick[-1] ** 2) / 6


def intercept_change(make_layers):
    data = np.array([v0 + flat_band_shift(make_layers(t), sheet) for t in thick])
    return line(thick, data)[1] - intercept


# Neglected: oxide interlayer and neutralized layers near the electrodes
t_il, w = 0.7, 1.0
il_change = intercept_change(lambda t: [(t, eps, rho), (t_il, eps_ox, 0.0)])
assert abs(il_change + sheet * t_il / eps_ox) < 1e-9
one_side = intercept_change(lambda t: [(t - w, eps, rho), (w, eps, 0.0)])
assert abs(one_side + rho * w ** 2 / (2 * eps)) < 1e-9
both_sides = intercept_change(
    lambda t: [(w, eps, 0.0), (t - 2 * w, eps, rho), (w, eps, 0.0)])
assert abs(both_sides) < 1e-9

# Neglected: tunnelling reach, potential drop and field in the thickest film
trap_depth, mass_ratio, attempt, wait = 1.5, 0.2, 1e-13, 1.0
kappa = np.sqrt(2 * mass_ratio * const.m_e * trap_depth * const.e) / const.hbar
reach = np.log(wait / attempt) / (2 * kappa) * 1e9
drop = abs(vfb[-1] - v0)
field = (sheet + rho * thick[-1]) / eps * 10     # MV/cm
breakdown = 4.0                                 # MV/cm, rough

# Neglected: discreteness of the bulk charges (image charge in the gate,
# equal permittivity in film and silicon); lengths in units of thickness
for depth in (0.3, 0.6, 0.9):
    def pot(r):
        return 1 / np.hypot(r, 1 - depth) - 1 / np.hypot(r, 1 + depth)
    mean_part = quad(lambda r: r * pot(r), 0, np.inf, limit=200)[0]
    square_part = quad(lambda r: r * pot(r) ** 2, 0, np.inf, limit=200)[0]
    assert abs(mean_part - 2 * depth) < 1e-6
    assert abs(square_part + np.log(1 - depth ** 2)) < 1e-6
depth_sum = quad(lambda z: -np.log(1 - z ** 2), 0, 1)[0]
assert abs(depth_sum - (2 - 2 * np.log(2))) < 1e-7
coulomb = 1 / (4 * np.pi * eps)                  # V nm
sigma = coulomb * np.sqrt(2 * np.pi * rho * m * depth_sum)
# Second order, if flat band means a mean surface hole density equal to the
# doping; the condition of zero mean silicon field gives a smaller shift
sigma_shift = sigma ** 2 / (2 * KB * temp)
spacing = rho ** (-1 / 3)

# Neglected: thickness, doping, temperature and degeneracy errors
offset = 0.3
thickness_change = line(thick + offset, vfb)[1] - intercept
doping_change = silicon_wf(temp, 2 * doping) - silicon_wf(temp, doping)
temp_change = silicon_wf(temp + 10, doping) - silicon_wf(temp, doping)


def fermi_half(eta):
    value = quad(lambda s: 2 * s * s / (1 + np.exp(s * s - eta)), 0, 8,
                 epsabs=1e-14, epsrel=1e-12)[0]
    return 2 / np.sqrt(np.pi) * value


eta_exact = brentq(lambda e: fermi_half(e) - doping / nv300, -12, 0, xtol=1e-12)
degeneracy = KB * temp * (eta_exact - np.log(doping / nv300))
assert 0 < degeneracy < 1e-3

print(f"relative permittivity, film: {eps_rel:.1f}; SiO2: {eps_rel_ox:.1f}")
print(f"bulk charge density: {rho_cm3:.2e} e/cm^3")
print(f"interface sheet charge: {sheet_cm2:.2e} e/cm^2")
print(f"Si affinity: {affinity:.2f} eV; gap: {gap:.2f} eV")
print(f"Si doping: {doping:.1e} cm^-3; Nv: {nv300:.1e} cm^-3")
print(f"temperature: {temp:.0f} K")
print(f"Si work function: {silicon_wf(temp, doping):.4f} eV")
print(f"true effective work function: {gate_wf:.4f} eV")
print(f"true intercept V0: {v0:.4f} V")
print(f"linear coefficient -Qf/eps: {-sheet / eps * 1e3:.3f} mV/nm")
print(f"quadratic coefficient -rho/(2 eps): {-curv * 1e3:.4f} mV/nm^2")
for t, v, r in zip(thick, vfb, residual):
    print(f"t = {t:.0f} nm: V_FB = {v:.4f} V, residual = {r * 1e3:.2f} mV")
print(f"mean thickness: {m:.2f} nm; mu2: {mu2:.2f} nm^2")
print(f"mu3: {mu3:.2f} nm^3; mu4: {mu4:.2f} nm^4")
print(f"K, five films: {kfac:.2f} nm^2")
print(f"fitted slope: {slope * 1e3:.3f} mV/nm")
print(f"fitted intercept: {intercept:.4f} V")
print(f"intercept error, five films: {bias * 1e3:.2f} mV")
print(f"intercept error, continuous range: {bias_cont * 1e3:.2f} mV")
print(f"apparent effective work function: {gate_wf + bias:.4f} eV")
print(f"apparent sheet charge: {-slope * eps * 1e14:.3e} e/cm^2")
print(f"R squared of line: {r_squared:.4f}")
for ends, value in range_bias.items():
    print(f"error, {ends[0]:.0f}-{ends[1]:.0f} nm films: {value * 1e3:.2f} mV")
print(f"assumed noise per V_FB: {noise * 1e3:.1f} mV")
print(f"intercept noise, line: {sd_line * 1e3:.2f} mV")
print(f"intercept noise, quadratic: {sd_quad * 1e3:.2f} mV")
print(f"total rms error, line: {rms_line * 1e3:.2f} mV")
print(f"density where fits tie: {rho_cross * 1e21:.2e} e/cm^3")
print(f"interlayer {t_il:.1f} nm, intercept change: {il_change * 1e3:.2f} mV")
print(f"neutral {w:.1f} nm at Si, intercept change: {one_side * 1e3:.2f} mV")
print(f"neutral at both sides, change: {abs(both_sides) * 1e3:.2f} mV")
print(f"trap depth: {trap_depth:.1f} eV; mass: {mass_ratio:.1f} m_e")
print(f"attempt time: {attempt:.0e} s; wait: {wait:.0f} s")
print(f"tunnelling reach: {reach:.1f} nm")
print(f"potential drop, thickest film: {drop * 1e3:.1f} mV")
print(f"largest flat-band field: {field:.3f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"mean bulk charge spacing: {spacing:.1f} nm")
print(f"lateral rms potential at mean t: {sigma * 1e3:.1f} mV")
print(f"second-order V_FB shift if mean surface hole density = doping: {sigma_shift * 1e3:.1f} mV")
print(f"thickness read {offset:.1f} nm high: {thickness_change * 1e3:.2f} mV")
print(f"doping doubled, Si work function: {doping_change * 1e3:+.1f} meV")
print(f"10 K warmer, Si work function: {temp_change * 1e3:+.1f} meV")
print(f"hole degeneracy correction: {degeneracy * 1e3:.3f} meV")
print("all tests passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 120, in <module>
    best = sp.solve(eqs, [a, b], dict=True)[0]
           ~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~^^^
IndexError: list index out of range
```

The author's reading of the failure: The program was at fault, not the physics. In the symbolic fit over a continuous thickness range, the line's intercept a was declared a positive symbol, but the least-squares line through t² has a negative intercept, so sympy discarded the correct solution and returned an empty list. The intercept and slope are now declared as real symbols, and only the thicknesses remain positive. No tested quantity, tolerance or parameter is changed.

The change:

```diff
@@ -114,6 +114,8 @@
 assert abs(-line(two, two ** 2)[1] - 3.0 * 11.0) < 1e-8
 
-# Continuous range: minimize the squared error symbolically
-x, a, b, lo, hi = sp.symbols("x a b lo hi", positive=True)
+# Continuous range: minimize the squared error symbolically.
+# The intercept a and slope b may have either sign.
+x, lo, hi = sp.symbols("x lo hi", positive=True)
+a, b = sp.symbols("a b", real=True)
 eqs = [sp.integrate(sp.expand((x ** 2 - a - b * x) * w), (x, lo, hi))
        for w in (1, x)]
```

Output now:

```
relative permittivity, film: 20.0; SiO2: 3.9
bulk charge density: 2.00e+18 e/cm^3
interface sheet charge: 5.00e+11 e/cm^2
Si affinity: 4.05 eV; gap: 1.12 eV
Si doping: 1.0e+17 cm^-3; Nv: 3.0e+19 cm^-3
temperature: 300 K
Si work function: 5.0225 eV
true effective work function: 4.6000 eV
true intercept V0: -0.4225 V
linear coefficient -Qf/eps: -4.524 mV/nm
quadratic coefficient -rho/(2 eps): -0.9048 mV/nm^2
t = 4 nm: V_FB = -0.4551 V, residual = -7.24 mV
t = 6 nm: V_FB = -0.4823 V, residual = 3.62 mV
t = 8 nm: V_FB = -0.5166 V, residual = 7.24 mV
t = 10 nm: V_FB = -0.5583 V, residual = 3.62 mV
t = 12 nm: V_FB = -0.6071 V, residual = -7.24 mV
mean thickness: 8.00 nm; mu2: 8.00 nm^2
mu3: 0.00 nm^3; mu4: 108.80 nm^4
K, five films: 56.00 nm^2
fitted slope: -19.000 mV/nm
fitted intercept: -0.3719 V
intercept error, five films: 50.67 mV
intercept error, continuous range: 53.08 mV
apparent effective work function: 4.6507 eV
apparent sheet charge: 2.100e+12 e/cm^2
R squared of line: 0.9875
error, 7-9 nm films: 57.45 mV
error, 2-4 nm films: 7.69 mV
error, 10-20 nm films: 192.26 mV
assumed noise per V_FB: 5.0 mV
intercept noise, line: 6.71 mV
intercept noise, quadratic: 19.87 mV
total rms error, line: 51.11 mV
density where fits tie: 7.38e+17 e/cm^3
interlayer 0.7 nm, intercept change: -16.24 mV
neutral 1.0 nm at Si, intercept change: -0.90 mV
neutral at both sides, change: 0.00 mV
trap depth: 1.5 eV; mass: 0.2 m_e
attempt time: 1e-13 s; wait: 1 s
tunnelling reach: 5.3 nm
potential drop, thickest film: 184.6 mV
largest flat-band field: 0.262 MV/cm
rough breakdown field: 4 MV/cm
mean bulk charge spacing: 7.9 nm
lateral rms potential at mean t: 17.9 mV
second-order V_FB shift if mean surface hole density = doping: 6.2 mV
thickness read 0.3 nm high: 5.70 mV
doping doubled, Si work function: +17.9 meV
10 K warmer, Si work function: -6.2 meV
hole degeneracy correction: 0.030 meV
all tests passed
```
